# Mixed conventions for the kinetic energy density spoil the uniform-gas limit: a numerical check

```python
"""Conventions for the kinetic energy density in meta-GGA functionals.

Result under test: with G_s = sum_i |grad psi_i|^2 for one spin s, the uniform
gas has G_s = (3/5)(6 pi^2)^(2/3) n_s^(5/3). Many functionals use tau_s = G_s/2.
Mixing the factor one half (p) or the spin constant (q) changes the indicator
alpha = (tau - tau_W)/tau_uniform from 1 to 2^(p + 2q/3) in the unpolarized uniform gas.
p = +1: tau without the half, constant with it; p = -1: the reverse.
q = +1: per-spin tau and density, total-density constant; q = -1: the reverse.
F_x is exchange energy divided by its local-density value. Atomic units.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, scf, dft
from pyscf.dft import libxc, numint

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
SPIN_FACTOR = (6 * np.pi**2) ** (2 / 3)
TOTAL_FACTOR = (3 * np.pi**2) ** (2 / 3)


def scan_factor(s, alpha):
    """SCAN exchange enhancement for reduced gradient s and indicator alpha."""
    s, alpha = np.broadcast_arrays(np.asarray(s, float), np.asarray(alpha, float))
    mu, k1, b3 = 10 / 81, 0.065, 0.5
    b2 = np.sqrt(5913 / 405000)
    b1 = (511 / 13500) / (2 * b2)
    b4 = mu**2 / k1 - 1606 / 18225 - b1**2
    s2 = s**2
    x = mu * s2 * (1 + b4 * s2 / mu * np.exp(-abs(b4) * s2 / mu))
    x = x + (b1 * s2 + b2 * (1 - alpha) * np.exp(-b3 * (1 - alpha)**2))**2
    h1 = 1 + k1 - k1 / (1 + x / k1)
    switch = np.zeros(alpha.shape)
    low, high = alpha < 1, alpha > 1
    switch[low] = np.exp(-0.667 * alpha[low] / (1 - alpha[low]))
    switch[high] = -1.24 * np.exp(0.8 / (1 - alpha[high]))
    damping = 1 - np.exp(-4.9479 / np.sqrt(np.maximum(s, 1e-12)))
    return (h1 + switch * (1.174 - h1)) * damping


def tpss_uniform_factor(alpha):
    """TPSS exchange enhancement at zero density gradient."""
    kappa = 0.804
    qb = 0.45 * (alpha - 1) / np.sqrt(1 + 0.4 * alpha * (alpha - 1))
    x = 146 / 2025 * qb**2
    return 1 + kappa - kappa / (1 + x / kappa)


def lda_energy_per_electron(n):
    return -0.75 * (3 * n / np.pi) ** (1 / 3)


def library_uniform_factor(name, n, tau_scale):
    """libxc value at zero gradient with tau multiplied by tau_scale."""
    rho = np.zeros((6, 1))
    rho[0, 0] = n
    rho[5, 0] = tau_scale * 0.3 * TOTAL_FACTOR * n ** (5 / 3)
    energy = libxc.eval_xc(name + ",", rho, spin=0, deriv=1)[0]
    return float(np.ravel(energy)[0] / lda_energy_per_electron(n))


# Plane waves in a unit cube: the constants and all sixteen pairings.
radius = 60
m = np.arange(-radius, radius + 1)
m2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
filled = m2[m2 <= radius**2]
count = float(filled.size)
G_sum = (2 * np.pi)**2 * float(filled.sum())
lattice_constant = G_sum / count ** (5 / 3)
assert abs(lattice_constant / (0.6 * SPIN_FACTOR) - 1) < 1e-3  # finite box
worst = 0.0
for tau_full, tau_spin, c_full, c_spin in itertools.product((0, 1), repeat=4):
    channels = 1 if tau_spin else 2
    tau = G_sum * channels * (1.0 if tau_full else 0.5)
    constant = (0.6 if c_full else 0.3) * (SPIN_FACTOR if c_spin else TOTAL_FACTOR)
    alpha_sum = tau / (constant * (channels * count) ** (5 / 3))
    predicted = 2 ** ((tau_full - c_full) + 2 * (tau_spin - c_spin) / 3)
    worst = max(worst, abs(alpha_sum / predicted - 1))
assert worst < 1e-3  # finite box
print(f"Plane waves of one spin in the box: {int(count)}")
print(f"G_s/n_s^(5/3), plane-wave sum: {lattice_constant:.5f}")
print(f"G_s/n_s^(5/3), infinite gas: {0.6*SPIN_FACTOR:.5f}")
print(f"Per-spin constant with half: {0.3*SPIN_FACTOR:.5f}")
print(f"Total constant without half: {0.6*TOTAL_FACTOR:.5f}")
print(f"Total constant with half: {0.3*TOTAL_FACTOR:.5f}")
print(f"Largest relative deviation of alpha, 16 pairings: {worst:.1e}")

# Uniform-gas enhancement factors in every mixture.
rs = 2.0
density = 3 / (4 * np.pi * rs**3)
print(f"Uniform gas: r_s = {rs:.1f} bohr, n = {density:.6f} bohr^-3")
print("  p   q    alpha   F_x SCAN   F_x TPSS")
for p, q in itertools.product((-1, 0, 1), repeat=2):
    alpha = 2 ** (p + 2 * q / 3)
    scan, tpss = float(scan_factor(0, alpha)), float(tpss_uniform_factor(alpha))
    for n in (density, 10 * density):
        assert abs(scan - library_uniform_factor("MGGA_X_SCAN", n, alpha)) < 1e-5
        assert abs(tpss - library_uniform_factor("MGGA_X_TPSS", n, alpha)) < 1e-5
    if p == 0 and q == 0:
        assert abs(scan - 1) < 1e-10 and abs(tpss - 1) < 1e-10
    else:
        assert abs(scan - 1) > 1e-3 and tpss > 1
    print(f" {p:2d}  {q:2d}  {alpha:7.4f}  {scan:8.5f}  {tpss:8.5f}")
m06 = [library_uniform_factor("MGGA_X_M06_L", density, r) for r in (0.5, 1, 2)]
assert abs(m06[1] - 1) < 1e-5
print("F_x M06-L, tau halved/correct/doubled: "
      + " / ".join(f"{v:.5f}" for v in m06))
e_right = lda_energy_per_electron(density)
e_wrong = e_right * float(scan_factor(0, 2.0))
print(f"Uniform exchange per electron, correct: {e_right:.6f} hartree")
print(f"SCAN exchange per electron, tau doubled: {e_wrong:.6f} hartree")
print(f"Error per electron: {e_wrong-e_right:.6f} hartree"
      f" = {(e_wrong-e_right)*HARTREE_EV:.4f} eV")

# One 1s orbital, differentiated numerically at one bohr from its centre.
def orbital(r):
    return np.exp(-r) / np.sqrt(np.pi)


r0, step = 1.0, 1e-4
n_one = orbital(r0)**2
G_one = ((orbital(r0 + step) - orbital(r0 - step)) / (2 * step))**2
dn_one = (orbital(r0 + step)**2 - orbital(r0 - step)**2) / (2 * step)
assert abs(G_one - dn_one**2 / (4 * n_one)) < 1e-7
uniform_one = 0.3 * SPIN_FACTOR * n_one ** (5 / 3)
alpha_good = (G_one / 2 - dn_one**2 / (8 * n_one)) / uniform_one
alpha_bad = (G_one - dn_one**2 / (8 * n_one)) / uniform_one
assert abs(alpha_good) < 1e-6 and alpha_bad > 0.1
print(f"1s orbital at 1 bohr, alpha matched: {abs(alpha_good):.5f}")
print(f"1s orbital at 1 bohr, alpha with G_s and half-type tau_W: {alpha_bad:.5f}")

# Exchange-hole curvature from the one-particle density matrix.
n_spin = density / 2
kf = (6 * np.pi**2 * n_spin) ** (1 / 3)
G_uniform = 0.6 * SPIN_FACTOR * n_spin ** (5 / 3)
u = 0.02 / kf
matrix = quad(lambda k: k**2 * np.sinc(k * u / np.pi) / (2 * np.pi**2),
              0, kf, epsabs=1e-14, epsrel=1e-12)[0]
curvature = (matrix**2 / n_spin - n_spin) / u**2
assert abs(curvature / (-G_uniform / 3) - 1) < 1e-3  # finite displacement
print(f"Hole u^2 coefficient, density matrix: {curvature:.7f} bohr^-5")
print(f"Hole u^2 coefficient, -G_s/3: {-G_uniform/3:.7f} bohr^-5")


def becke_roussel_factor(gamma, supplied_tau):
    """Uniform-gas Becke-Roussel exchange divided by local exchange."""
    curvature_model = -gamma * supplied_tau / 3
    rhs = 2 / 3 * np.pi ** (2 / 3) * n_spin ** (5 / 3) / curvature_model
    x = brentq(lambda y: y * np.exp(-2 * y / 3) - rhs * (y - 2), 0, 2)
    b = (x**3 * np.exp(-x) / (8 * np.pi * n_spin)) ** (1 / 3)
    potential = -(1 - np.exp(-x) - 0.5 * x * np.exp(-x)) / b
    return 0.5 * potential / lda_energy_per_electron(2 * n_spin)


br_right = becke_roussel_factor(0.8, G_uniform)
br_half = becke_roussel_factor(0.8, G_uniform / 2)
assert abs(br_right - 1) < 0.005  # gamma is a rounded model parameter
assert abs(br_half - 1) > 0.02
print(f"F_x Becke-Roussel, gamma 0.8, G_s supplied: {br_right:.5f}")
print(f"F_x Becke-Roussel, gamma 0.8, G_s/2 supplied: {br_half:.5f}")
print(f"F_x Becke-Roussel, gamma 1.0, G_s supplied: "
      f"{becke_roussel_factor(1.0, G_uniform):.5f}")

# Fluorine atom: orbitals supply all ingredients directly.
mol = gto.M(atom="F 0 0 0", basis="def2-tzvp", spin=1, verbose=0)
mf = scf.UHF(mol)
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
dm = np.asarray(mf.make_rdm1())
exchange_matrix = mf.get_jk(mol, dm)[1]
hf_exchange = -0.5 * np.einsum("sij,sji->", dm, exchange_matrix)
kinetic = np.einsum("ij,sji->", mol.intor("int1e_kin"), dm)
grids = dft.gen_grid.Grids(mol)
grids.level = 4
grids.build()
weights = grids.weights
ao = numint.eval_ao(mol, grids.coords, deriv=1)
spin_data = []
for coeff, occ in zip(mf.mo_coeff, mf.mo_occ):
    phi = np.matmul(ao, coeff[:, occ > 0])
    n = np.sum(phi[0]**2, axis=1)
    gradient = 2 * np.sum(phi[0][None] * phi[1:], axis=2)
    G = np.sum(phi[1:]**2, axis=(0, 2))
    spin_data.append((n, gradient, G))
G_integral = sum(np.dot(weights, item[2]) for item in spin_data)
assert abs(G_integral / 2 / kinetic - 1) < 1e-4  # integration grid
keep = (spin_data[0][0] > 1e-9) & (spin_data[1][0] > 1e-9)


def fluorine_scan(tau_scale):
    """SCAN exchange energy using per-spin constants and scaled tau."""
    energy = 0.0
    for n_all, gradient, G_all in spin_data:
        n, G = n_all[keep], G_all[keep]
        g2 = np.sum(gradient[:, keep]**2, axis=0)
        s = np.sqrt(g2) / (2 * (6 * np.pi**2) ** (1 / 3) * n ** (4 / 3))
        alpha = (tau_scale * G / 2 - g2 / (8 * n)) / (0.3 * SPIN_FACTOR * n ** (5 / 3))
        local = n * lda_energy_per_electron(2 * n)
        energy += np.dot(weights[keep], local * scan_factor(s, alpha))
    return energy


def fluorine_library(tau_scale):
    rho = np.zeros((2, 6, int(keep.sum())))
    for spin, (n, gradient, G) in enumerate(spin_data):
        rho[spin, 0] = n[keep]
        rho[spin, 1:4] = gradient[:, keep]
        rho[spin, 5] = tau_scale * G[keep] / 2
    per_electron = libxc.eval_xc("MGGA_X_SCAN,", rho, spin=1, deriv=1)[0]
    return np.dot(weights[keep], (rho[0, 0] + rho[1, 0]) * np.ravel(per_electron))


f_right, f_double, f_half = [fluorine_scan(scale) for scale in (1, 2, 0.5)]
assert abs(f_right - fluorine_library(1)) < 1e-4
assert abs(f_double - fluorine_library(2)) < 1e-4
assert f_half < f_right < f_double
assert abs(f_right - hf_exchange) < min(abs(f_double - hf_exchange),
                                        abs(f_half - hf_exchange))
below = electrons = 0.0
for n_all, gradient, G_all in spin_data:
    n, G, w = n_all[keep], G_all[keep], weights[keep]
    bound = np.sum(gradient[:, keep]**2, axis=0) / (8 * n)
    assert np.all(G / 2 - bound >= -1e-9 * (G / 2 + bound))
    below += np.dot(w, n * (G / 4 < bound))
    electrons += np.dot(w, n)
assert below > 0
print("Fluorine atom, UHF/def2-TZVP orbitals")
print(f"Kinetic energy, analytic integrals: {kinetic:.5f} hartree")
print(f"Integral of G/2 over the grid: {G_integral/2:.5f} hartree")
print(f"Integral of G over the grid: {G_integral:.5f} hartree")
print(f"Hartree-Fock exchange: {hf_exchange:.5f} hartree")
print(f"SCAN exchange, correct tau: {f_right:.5f} hartree")
for label, value in (("doubled", f_double), ("halved", f_half)):
    shift = value - f_right
    print(f"SCAN exchange, tau {label}: {value:.5f} hartree")
    print(f"  shift from correct tau: {shift:.5f} hartree = {shift*HARTREE_EV:.3f} eV")
print(f"Electrons where halved tau_s is below same-spin tau_W: {100*below/electrons:.2f} percent")
print("finished without a failed check")
```

Output:

```
Plane waves of one spin in the box: 904089
G_s/n_s^(5/3), plane-wave sum: 9.11559
G_s/n_s^(5/3), infinite gas: 9.11560
Per-spin constant with half: 4.55780
Total constant without half: 5.74247
Total constant with half: 2.87123
Largest relative deviation of alpha, 16 pairings: 1.3e-06
Uniform gas: r_s = 2.0 bohr, n = 0.029842 bohr^-3
  p   q    alpha   F_x SCAN   F_x TPSS
 -1  -1   0.3150   1.12910   1.00743
 -1   0   0.5000   1.09063   1.00404
 -1   1   0.7937   1.01391   1.00066
  0  -1   0.6300   1.05705   1.00220
  0   0   1.0000   1.00000   1.00000
  0   1   1.5874   0.94919   1.00365
  1  -1   1.2599   0.99102   1.00087
  1   0   2.0000   0.91078   1.00803
  1   1   3.1748   0.85177   1.01795
F_x M06-L, tau halved/correct/doubled: 1.08805 / 1.00000 / 0.87141
Uniform exchange per electron, correct: -0.229083 hartree
SCAN exchange per electron, tau doubled: -0.208643 hartree
Error per electron: 0.020439 hartree = 0.5562 eV
1s orbital at 1 bohr, alpha matched: 0.00000
1s orbital at 1 bohr, alpha with G_s and half-type tau_W: 0.89270
Hole u^2 coefficient, density matrix: -0.0027477 bohr^-5
Hole u^2 coefficient, -G_s/3: -0.0027478 bohr^-5
F_x Becke-Roussel, gamma 0.8, G_s supplied: 0.99960
F_x Becke-Roussel, gamma 0.8, G_s/2 supplied: 1.05853
F_x Becke-Roussel, gamma 1.0, G_s supplied: 0.97446
Fluorine atom, UHF/def2-TZVP orbitals
Kinetic energy, analytic integrals: 99.41545 hartree
Integral of G/2 over the grid: 99.41545 hartree
Integral of G over the grid: 198.83090 hartree
Hartree-Fock exchange: -10.04513 hartree
SCAN exchange, correct tau: -10.08308 hartree
SCAN exchange, tau doubled: -9.07613 hartree
  shift from correct tau: 1.00695 hartree = 27.400 eV
SCAN exchange, tau halved: -10.68202 hartree
  shift from correct tau: -0.59894 hartree = -16.298 eV
Electrons where halved tau_s is below same-spin tau_W: 70.34 percent
finished without a failed check
```
